# Transport and quantum lifetimes for remote charges in a silicon gate stack

## Question

Electrons in a (100) silicon inversion layer are scattered by fixed point charges in the gate stack. The charges lie in a plane at distance $d$ from the electrons, at random uncorrelated positions, with $n_i$ charges per unit area.

Treat the electrons as a sheet of zero thickness at the silicon/oxide boundary, with one occupied subband, isotropic in-plane mass $m$, spin degeneracy 2 and valley degeneracy $g_v$. The temperature is zero. Scattering is elastic, conserves spin and valley, and is treated in the Born approximation with static linear screening. In parts (a) to (e) the oxide fills the whole half-space behind the electrons.

The quantum lifetime $\tau_q$ is the mean time between scattering events of any angle. The transport lifetime $\tau_t$ is the relaxation time of the current.

**(a)** Find the screened potential energy $W(q)$ of one charge for in-plane wave-number transfer $q\le 2k_F$.

**(b)** Express $1/\tau_q$ and $1/\tau_t$ as integrals over the scattering angle $\theta$.

**(c)** Find the leading form of $\tau_t/\tau_q$ for distant, strongly screened charges, stating both conditions, and the first correction from each.

**(d)** What replaces this law if the charges are distant but screening is weak?

**(e)** Evaluate the ratio for $n=10^{13}\ \mathrm{cm^{-2}}$, $g_v=2$ and $d=3$ nm. Take $m=0.19$ free-electron masses, relative permittivities $\epsilon_s=11.7$ (silicon) and $\epsilon_o=3.9$ (oxide), and $n_i=5\times10^{12}\ \mathrm{cm^{-2}}$.

**(f)** A film of permittivity $\epsilon_h$ and thickness $t$, backed by a metal gate, now lies behind the charges. For complete screening by the electrons, find $W(q)$ and explain how film and metal alter the ratio.

**(g)** Assess the result of (e) for a real transistor.

## Model answers

### (a) Screened potential

Put the electrons at $z=0$, silicon at $z>0$, oxide at $z<0$ and the charge at $z=-d$. Take its sign to be repulsive; the Born rates contain $W^2$, so in this approximation the sign does not affect them. Away from charges, each in-plane Fourier component obeys $V''=q^2V$. With $V_0=e^2/(2\epsilon_0\epsilon_o q)$, the solution is

$$V=V_0\left[e^{-q|z+d|}+R\,e^{q(z-d)}\right]\ (z<0),\qquad V=V_0T\,e^{-q(z+d)}\ (z>0).$$

Continuity of $V$ at $z=0$ gives $1+R=T$. Continuity of $\epsilon V'$ gives $\epsilon_o(1-R)=\epsilon_sT$. Eliminating $R$ gives $T=2\epsilon_o/(\epsilon_s+\epsilon_o)$, so the bare potential energy at the layer is

$$V(q)=\frac{e^2e^{-qd}}{\epsilon_0(\epsilon_s+\epsilon_o)q}.$$

The layer responds with a density change $\delta n=-\Pi(q)W$, where

$$\Pi=2g_v\int\frac{d^2k}{(2\pi)^2}\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.$$

In the second term substitute $\mathbf k\to-\mathbf k-\mathbf q$. It becomes equal to the first, both being taken as principal values. Since $E_{k+q}-E_k=(\hbar^2q/2m)(q+2k\cos\varphi)$,

$$\Pi=4g_v\,\frac{2m}{\hbar^2q}\int_0^{k_F}\frac{k\,dk}{4\pi^2}\;\mathrm P\!\!\int_0^{2\pi}\frac{d\varphi}{q+2k\cos\varphi}.$$

With $u=\tan(\varphi/2)$ the angular integral becomes $\mathrm P\int_{-\infty}^{\infty}2\,du/[(q+2k)+(q-2k)u^2]$. For $2k<q$ this is an arctangent integral equal to $2\pi/\sqrt{q^2-4k^2}$. For $2k>q$ the antiderivative is a logarithm that vanishes at both ends and whose divergences cancel across each pole, so the principal value is zero. If $q\le2k_F$, the radial integral therefore stops at $k=q/2$:

$$\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}=\left[-\tfrac14\sqrt{q^2-4k^2}\right]_0^{q/2}=\frac q4,$$

$$\Pi=4g_v\,\frac{2m}{\hbar^2q}\,\frac{2\pi}{4\pi^2}\,\frac q4=\frac{g_vm}{\pi\hbar^2}\equiv D.$$

This is the total density of states, independent of $q$ throughout the range reached by elastic scattering.

The induced electrons produce a potential energy given by the bare formula with $d=0$, multiplied by $\delta n=-DW$. Hence

$$W=V-\frac sqW,\qquad s=\frac{e^2D}{\epsilon_0(\epsilon_s+\epsilon_o)},$$

$$W(q)=\frac{e^2}{\epsilon_0(\epsilon_s+\epsilon_o)}\frac{e^{-qd}}{q+s}=\frac1D\frac{e^{-qd}}{1+q/s}.$$

### (b) The two lifetimes

Because the charges are uncorrelated, interference between different charges averages out for $q\ne0$, and the rates of single charges add. The golden rule gives

$$\frac1{\tau_q}=\frac{2\pi}{\hbar}n_i\int\frac{d^2k'}{(2\pi)^2}W^2\,\delta(E_{k'}-E_F).$$

Here $k'dk'=m\,dE'/\hbar^2$. There is no degeneracy factor, since spin and valley are conserved. The integrand is even in $\theta$, so

$$\frac1{\tau_q}=\frac{n_im}{\pi\hbar^3}\int_0^\pi W^2(q)\,d\theta,\qquad q=2k_F\sin\frac\theta2.$$

In a weak electric field, the change in occupation on the Fermi circle is proportional to $\cos\alpha$, where $\alpha$ is the angle to the field. For elastic scattering the Pauli factors cancel in the difference between out- and in-scattering. The collision term then contains

$$\cos\alpha-\cos(\alpha+\theta)=\cos\alpha(1-\cos\theta)+\sin\alpha\sin\theta.$$

The last term is odd in $\theta$ and integrates to zero. The perturbation thus decays at the rate

$$\frac1{\tau_t}=\frac{n_im}{\pi\hbar^3}\int_0^\pi W^2(q)(1-\cos\theta)\,d\theta,\qquad 1-\cos\theta=2\sin^2\frac\theta2=\frac{q^2}{2k_F^2}.$$

### (c) Distant, strongly screened charges

From $dq=k_F\cos(\theta/2)\,d\theta$,

$$d\theta=\frac{dq}{k_F\sqrt{1-q^2/4k_F^2}}.$$

The factor $e^{-2qd}$ in $W^2$ restricts $q$ to values of order $1/d$. If $k_Fd\gg1$, the square root may be replaced by 1 and the upper limit by infinity. If also $sd\gg1$, then $q\ll s$ and $W\to e^{-qd}/D$. The common factors cancel:

$$\frac{\tau_t}{\tau_q}\to\frac{\int_0^\infty e^{-2qd}dq}{\frac1{2k_F^2}\int_0^\infty q^2e^{-2qd}dq}=\frac{1/(2d)}{\frac1{2k_F^2}\cdot\frac{2}{(2d)^3}}=\frac{1/(2d)}{1/(8k_F^2d^3)}=(2k_Fd)^2.$$

Typical deflections have $\theta\sim1/(2k_Fd)$. Each one ends a quantum lifetime but removes little forward momentum.

*Finite Fermi circle.* Let $x=q/2k_F$ and $a=4k_Fd$, and keep $s=\infty$. Using $(1-x^2)^{-1/2}\simeq1+x^2/2$ and $\int_0^\infty x^pe^{-ax}dx=p!/a^{p+1}$,

$$\frac{\tau_t}{\tau_q}\simeq\frac{1/a+1/a^3}{2(2/a^3+12/a^5)}=\frac{a^2}4\,\frac{1+1/a^2}{1+6/a^2}\simeq(2k_Fd)^2\left(1-\frac5{a^2}\right).$$

*Finite screening.* Now let $k_Fd\to\infty$ and use $(1+q/s)^{-2}\simeq1-2q/s$. The mean of $q$ is $1/(2d)$ with weight $e^{-2qd}$, and $3/(2d)$ with weight $q^2e^{-2qd}$. The ratio is multiplied by

$$\frac{1-1/(sd)}{1-3/(sd)}\simeq1+\frac2{sd}.$$

To first order in each correction,

$$\frac{\tau_t}{\tau_q}\simeq(2k_Fd)^2\left[1+\frac2{sd}-\frac5{(4k_Fd)^2}\right].$$

The corrections have opposite signs. Finite screening weakens large-$q$ scattering relative to small-$q$ scattering and raises the ratio. The finite circle gives extra weight to large angles and lowers it.

### (d) Distant but weakly screened charges

Keep $k_Fd\gg1$, but let $sd\ll1$. The quantum integral is dominated by $q\sim s$, where $e^{-2qd}\simeq1$. In the transport integral the factor $q^2$ cancels the small-$q$ peak:

$$\int_0^\infty\frac{e^{-2qd}}{(q+s)^2}dq\simeq\frac1s,\qquad\int_0^\infty\frac{q^2e^{-2qd}}{(q+s)^2}dq\simeq\frac1{2d},$$

$$\frac{\tau_t}{\tau_q}\simeq\frac{1/s}{1/(4k_F^2d)}=\frac{(2k_Fd)^2}{sd}.$$

This is much larger than the law in (c), so distance alone does not establish that law. The approach is slow: at $sd=0.1$ and large $k_Fd$ the full ratio is still 1.29 times this formula. The two conditions together require $s\ll k_F$. The silicon layer of (e) has $s/k_F=3.3$, and $s=k_F$ would need about $10^{14}\ \mathrm{cm^{-2}}$, so this regime is not reached there. At $k_Fd=200$ and $sd=10^{-4}$, the full integrals give 1.0014 times the weak-screening formula.

### (e) Numbers

The Fermi circle holds $n=2g_v\,\pi k_F^2/(2\pi)^2=g_vk_F^2/(2\pi)$ electrons per unit area. For $g_v=2$,

$$k_F=\sqrt{\pi n}=\sqrt{\pi\times0.1\ \mathrm{nm^{-2}}}=0.5605\ \mathrm{nm^{-1}},\qquad2k_Fd=3.363,$$

$$(2k_Fd)^2=11.31\approx11.$$

The Fermi energy is $\hbar^2k_F^2/2m=63.0$ meV. Thus $D=n/E_F=0.1/0.0630\approx1.59\ \mathrm{eV^{-1}nm^{-2}}$, $s=1.84\ \mathrm{nm^{-1}}$ and $sd=5.52$. Screening is fairly strong, but $k_Fd=1.68$ is not large. The value 11 is therefore the leading law used at the edge of its range.

The corrections are $2/(sd)=0.362$ and $-5/(4k_Fd)^2=-0.111$, which give $11.31\times1.2515\approx14.2$. The integrals of (b) give 13.4, which is 18% above the leading value; the difference from 14.2 comes from higher terms. Taken in full, finite screening alone contributes $+0.326$, the finite circle alone $-0.132$, and their cross term $-0.013$. With perfect screening but the full Fermi circle, the ratio is 9.8.

At fixed density and screening, the approach to the law is:

| $d$ (nm) | $(2k_Fd)^2$ | full ratio / leading ratio |
|---:|---:|---:|
| 3 | 11.3 | 1.182 |
| 10 | 126 | 1.094 |
| 30 | 1131 | 1.035 |
| 100 | 12566 | 1.011 |

The level widths are $\hbar/\tau_q=4.09$ meV and $\hbar/\tau_t=0.306$ meV, so $\tau_q=0.16$ ps and $\tau_t=2.2$ ps. The mobility limited by these charges alone is $e\tau_t/m\approx2.0\times10^4\ \mathrm{cm^2/Vs}$. In this model the lifetimes scale as $1/n_i$, and their ratio does not depend on $n_i$.

### (f) Film and metal gate

Under complete screening the electron layer acts as a grounded plane. Let $x$ be the distance from it into the oxide. The potential energy vanishes at $x=0$ and at the metal, $x=d+t$:

$$V=A\sinh qx\ (x<d),\qquad V=B\sinh q(d+t-x)\ (x>d).$$

Continuity at the charge requires $A\sinh qd=B\sinh qt$. The jump in flux requires

$$\epsilon_0q\left(\epsilon_oA\cosh qd+\epsilon_hB\cosh qt\right)=e^2.$$

Eliminating $B$ gives

$$\epsilon_0\epsilon_oqA=\frac{e^2}{\cosh qd+r\sinh qd},\qquad r=\frac{\epsilon_h}{\epsilon_o}\coth qt.$$

The left side is the flux into the layer, which equals $e^2$ times the magnitude of the induced density, $DW$. Therefore

$$W(q)=\frac1D\,\frac1{\cosh qd+r\sinh qd}.$$

For $\epsilon_h=\epsilon_o$ and $t\to\infty$, $r=1$ and $W=e^{-qd}/D$, as before.

A thick film without nearby metal has $r=\epsilon_h/\epsilon_o$. At small $q$, $DW\simeq1-rqd$, so for $r>1$ the scattering is more concentrated in the forward direction and the ratio rises. A nearby metal instead gives $r\sinh qd\to\epsilon_hd/(\epsilon_ot)$ as $q\to0$, and

$$DW(0)=\frac1{1+\epsilon_hd/(\epsilon_ot)}<1.$$

For $\epsilon_h=\epsilon_o$ and $qt\gg1$, $W$ is unchanged. The metal thus removes mainly small-angle scattering, which lowers the ratio.

With finite screening restored and $d=3$ nm held fixed, oxide and a metal 2 nm behind the charges give 6.6. A thick film with $\epsilon_h=20$ and no metal gives 34. A 2 nm film of that material backed by metal gives 6.0. The coefficient 1 in the law $(2k_Fd)^2$ therefore belongs to a uniform oxide without a nearby gate. The growth as $d^2$ survives with another coefficient. For a gate so close that $W\propto q/\sinh qd$, the integrals $\int_0^\infty y^2dy/\sinh^2y=\pi^2/6$ and $\int_0^\infty y^4dy/\sinh^2y=\pi^4/30$ give $\frac{5}{2\pi^2}(2k_Fd)^2\approx0.25\,(2k_Fd)^2$. For the thick film with $\epsilon_h=20$ the coefficient at large $d$ is about 2.5.

### (g) The real transistor

A density near $10^{13}\ \mathrm{cm^{-2}}$ and charges one to a few nanometres from the electrons are reasonable for a silicon transistor with a high-permittivity gate film. The interfacial oxide under such a film is typically only 0.5 to 1 nm thick. For charges at its far side $k_Fd<1$ and the law of (c) does not apply: the integrals of (b) give 2.7 at $d=1$ nm and 1.8 at $d=0.5$ nm, and 5.0 for 1 nm of oxide with the layer thickness described below. These values are for a uniform oxide; with a 2 nm film of $\epsilon_h=20$ and a metal gate behind the charges, the sheet model gives 2.3 at $d=1$ nm and 1.8 at $d=0.5$ nm. The charge density used is a rough value. It puts the charges about 4.5 nm apart, comparable with $d$, so their positions may be correlated; the ratio then depends on $n_i$. A dilute-limit estimate with no two charges closer than 2 nm gives about 11 in place of 13.4. Neglecting depletion charge, the oxide field between the electrons and the charges is $en/(\epsilon_0\epsilon_o)=4.6$ MV/cm; in oxide behind repulsive charges it is $e(n+n_i)/(\epsilon_0\epsilon_o)=7.0$ MV/cm. Both are below the rough 10 MV/cm breakdown scale of silicon dioxide. Besides the nearby gate treated in (f), several assumptions fail or need qualification. The ratios below change one assumption at a time from the 13.4 of (e), so their effects cannot simply be added.

**Layer thickness.** A variational density of the form $z^2e^{-bz}$, with normal mass 0.916, has its centroid 1.5 nm inside the silicon. With the charge-to-centroid distance held at 3 nm, the ratio falls to 7.2. One cause is that $\langle e^{-qz}\rangle\ge e^{-q\langle z\rangle}$: the electrons nearest the oxide strengthen large-$q$ scattering. This alone gives 11.3. Screening by a spread-out layer is also weaker at large $q$, which alone gives 8.6 and is the larger effect. A self-consistent density with local exchange and a depletion charge of $10^{11}\ \mathrm{cm^{-2}}$ has its centroid at 1.35 nm and gives 8.0. If instead the oxide is kept 3 nm thick, the electrons lie farther from the charges and the ratio rises to 18.

**Screening and fluctuations.** A Hubbard local-field factor, an approximate treatment of exchange in the screening, gives 11.7; factors fixed at small $q$ by the exchange compressibility give 11.6 to 12.0. The rms screened potential of the sheet model at $d=3$ nm is 8.1 meV, or 0.13 of the Fermi energy; it is 0.19 for the thick layer and 0.35 for the sheet at $d=1$ nm. This supports linear screening but does not establish the accuracy of the Born approximation. Partial-wave scattering from one charge, in the same linearly screened potential at $d=3$ nm, gives 12.5 for a repulsive and 14.1 for an attractive charge, about 6% on either side of the Born value.

**Temperature.** At 300 K the thermal energy is 25.9 meV, not small beside 63 meV. The ratio of energy-averaged lifetimes becomes 23 in a one-subband estimate with long-wavelength thermal screening, both lifetimes being weighted by $E\,(-\partial f/\partial E)$. The $q$-dependent thermal polarization lowers this to 21.6. Weighting $\tau_q$ by $-\partial f/\partial E$ alone gives 27, and averaging the rate $1/\tau_q$ with that weight gives 33. In the leading law $\tau_t\propto k^3$ and $\tau_q\propto k$, so fast electrons raise the transport average more. A triangular-well estimate puts the next subband 101 meV above the lowest. In that estimate it is empty at zero temperature and about 22% of the electrons occupy upper subbands at 300 K. A constant field overstates the gap when the depletion charge is small, because the self-consistent well flattens away from the interface. For a depletion charge of $10^{11}\ \mathrm{cm^{-2}}$ the self-consistent gap is 55 to 58 meV, and 4 to 11% of the electrons occupy upper subbands even near zero temperature; a single subband needs about $10^{12}\ \mathrm{cm^{-2}}$ or more. At 300 K the upper fraction lies between 13% and 38% for depletion charges from $3\times10^{12}$ down to $10^{11}\ \mathrm{cm^{-2}}$, so the value 23 is itself only indicative.

**Other scattering.** Suppose short-range interface scattering, taken as isotropic, would alone give a mobility of $1000\ \mathrm{cm^2/Vs}$, a rough value. Its two lifetimes are equal, with width $0.306\times19914/1000=6.09$ meV. Adding rates gives

$$\frac{\tau_t}{\tau_q}=\frac{4.09+6.09}{0.306+6.09}\approx1.6.$$

Screened interface roughness is not exactly isotropic: for Gaussian correlation lengths up to 3 nm its own ratio is 0.7 to 1.1, and the total is 1.3 to 1.7. Of the changes considered here, this gives the lowest ratio. At 300 K phonon scattering, left out of all the values above, adds to both rates; if the other mechanisms together, taken as isotropic, gave $300\ \mathrm{cm^2/Vs}$, the total would be 1.2. A total ratio near 1 would therefore not rule out remote charges. It can arise when another, nearly isotropic mechanism limits the current.

## Values computed for the example and the checks

```
electron density = 1.00e+13 cm^-2
distance d = 3.0 nm; valleys = 2
masses: in-plane 0.19, normal 0.916 (free-electron masses)
permittivities Si, SiO2, high-k = 11.7, 3.9, 20.0
remote charge density = 5.0e+12 cm^-2
kF = 0.5605 nm^-1
Fermi energy = 63.0 meV
total density of states = 1.587 eV^-1 nm^-2
screening wave number s = 1.841 nm^-1
kF d = 1.681; 2 kF d = 3.363
s d = 5.524
leading ratio (2 kF d)^2 = 11.31
ratio, perfect screening, full circle = 9.82
ratio, finite screening, full circle = 13.36
correction 2/(s d) = 0.362
correction -5/(4 kF d)^2 = -0.111
angle scale 1/(2 kF d) = 17.0 degrees
hbar/tau_q = 4.089 meV
hbar/tau_t = 0.306 meV
tau_q = 0.161 ps
tau_t = 2.151 ps
remote-charge mobility = 19914 cm^2/Vs
d (nm), leading ratio, full ratio, full/leading:
  3, 11.31, 13.36, 1.182
  10, 125.66, 137.53, 1.094
  30, 1130.97, 1170.14, 1.035
  100, 12566.37, 12701.07, 1.011
weak-screening test kF d=200, s d=1e-4: ratio*s d/(2 kF d)^2 = 1.0014
charge-to-gate gap = 2.0 nm
ratio, SiO2 and metal gate = 6.62
ratio, thick high-k, no metal = 33.54
ratio, high-k film and metal gate = 6.00
layer centroid depth = 1.52 nm; oxide part = 1.48 nm
ratio, finite layer thickness = 7.20
ratio, Hubbard local field = 11.70
thermal energy at 300 K = 25.9 meV
ratio of averaged lifetimes at 300 K = 23.02
gap to second twofold subband = 110 meV
gap to fourfold subband = 101 meV
upper-subband fraction at 300 K = 22 percent
rms potential fluctuation = 8.1 meV
fluctuation / Fermi energy = 0.128
oxide field, no depletion charge = 4.64 MV/cm
other isotropic mobility = 1000 cm^2/Vs
ratio of total lifetimes = 1.59
```
